# Force-Constant Poles at Hartree-Fock Instabilities in a Two-Orbital Model: verification in Python

```python
# Result under test: the RHF force constant is k = E_QQ - 4 g^T (A+B)^-1 g, so it has a
# pole where a real singlet orbital-Hessian eigenvalue lam vanishes and couples to Q.
# Model (hartree, bohr): 2 electrons, orbitals 1 (even), 2 (odd); h11=0, h22=D, h12=v*Q,
# (11|11)=(22|22)=J, (11|22)=Jp, (12|12)=K, bare term k0*Q^2/2; W=J-Jp-2K, lam=D-W.
# Occupied orbital cos(kap)|1>+sin(kap)|2>. Closed forms for RHF (symmetric, broken),
# MP2 and FCI are compared with finite differences of energies built from the tensors.
import itertools
import numpy as np
import mpmath as mp
from scipy.optimize import brentq
from scipy.linalg import expm
from scipy.constants import physical_constants as pc, m_u, m_e

mp.mp.dps = 60
F = mp.mpf
v, k0, mass_u = F('0.05'), F('0.4'), 10
mu = mass_u * m_u / m_e
to_cm = pc['hartree-inverse meter relationship'][0] / 100
IDX = list(itertools.product(range(2), repeat=4))

def close(a, b, rel):
    assert abs(a - b) <= rel * abs(b), (a, b)
def two(g, a, b, c, d):
    return mp.fsum(a[p]*b[q]*c[r]*d[s]*x for (p, q, r, s), x in g.items())
def one(h, a, b):
    return mp.fsum(a[p]*h[p][q]*b[q] for p in range(2) for q in range(2))
def model(J, Jp, K):
    g = {i: F(0) for i in IDX}
    g[0, 0, 0, 0] = g[1, 1, 1, 1] = J
    g[0, 0, 1, 1] = g[1, 1, 0, 0] = Jp
    for i in [(0, 1, 0, 1), (0, 1, 1, 0), (1, 0, 0, 1), (1, 0, 1, 0)]:
        g[i] = K
    return dict(g=g, J=J, Jp=Jp, K=K, W=J-Jp-2*K)
def hmat(D, Q): return [[F(0), v*Q], [v*Q, D]]
def occ(k): return [mp.cos(k), mp.sin(k)]
def vir(k): return [-mp.sin(k), mp.cos(k)]
def e_det(M, D, Q, a, b):  # determinant with alpha orbital a and beta orbital b
    ac, bc, h = [mp.conj(x) for x in a], [mp.conj(x) for x in b], hmat(D, Q)
    return mp.re(one(h, ac, a) + one(h, bc, b) + two(M['g'], ac, a, bc, b)) + k0*Q*Q/2
def solve(M, D, Q, k):  # Newton root of the occupied-virtual Fock element
    f = lambda y: one(hmat(D, Q), occ(y), vir(y)) + two(M['g'], occ(y), vir(y), occ(y), occ(y))
    k, e = F(k), F('1e-25')
    for _ in range(200):
        fk = f(k)
        if abs(fk) < F('1e-55'): break
        k -= fk*2*e/(f(k+e) - f(k-e))
    assert abs(f(k)) < F('1e-50')
    return k
def e_rhf(M, D, Q, k):
    k = solve(M, D, Q, k)
    return e_det(M, D, Q, occ(k), occ(k))
def eps_gap(M, D, Q, k):
    i, a, h, g = occ(k), vir(k), hmat(D, Q), M['g']
    return one(h, a, a) + 2*two(g, a, a, i, i) - two(g, a, i, i, a) - one(h, i, i) - two(g, i, i, i, i)
def e_corr_mp2(M, D, Q):
    k = solve(M, D, Q, 0)
    return -two(M['g'], occ(k), vir(k), occ(k), vir(k))**2/(2*eps_gap(M, D, Q, k))
def fci(M, D, Q):  # returns energies of states dominated by |11>, singlet |12>, and triplet
    h, H = hmat(D, Q), mp.zeros(4)
    for p, q, r, s in IDX:
        H[2*p+q, 2*r+s] = h[p][r]*int(q == s) + h[q][s]*int(p == r) + M['g'][p, r, q, s]
    s2 = 1/mp.sqrt(2)
    B = mp.matrix([[1, 0, 0], [0, s2, 0], [0, s2, 0], [0, 0, 1]])
    t = mp.matrix([0, s2, -s2, 0])
    E, C = mp.eigsy(B.T*H*B)
    pick = lambda row: E[max(range(3), key=lambda n: abs(C[row, n]))] + k0*Q*Q/2
    return pick(0), pick(1), (t.T*H*t)[0] + k0*Q*Q/2
def d2(f, h=F('1e-10')): return (f(h) - 2*f(F(0)) + f(-h))/h**2
def mixed(f, h=F('1e-10')): return (f(h, h) - f(h, -h) - f(-h, h) + f(-h, -h))/(4*h*h)
def k_rhf(M, D, start=0):
    kk = solve(M, D, F(0), start)
    return d2(lambda Q: e_rhf(M, D, Q, kk))
def k_mp2c(M, D): return d2(lambda Q: e_corr_mp2(M, D, Q))
def k_fci(M, D): return d2(lambda Q: fci(M, D, Q)[0])
def cm(k): return f"{float(mp.sqrt(abs(k)/mu))*to_cm:.0f}" + ("i" if k < 0 else "")
def k_tdhf(M, D):
    gap = eps_gap(M, D, F(0), F(0))
    A, B = float(gap + 2*M['K'] - M['Jp']), float(M['K'])
    w, X = np.linalg.eig(np.array([[A, B], [-B, -A]]))
    n = int(np.argmax(w.real)); x, y = X[:, n].real
    return w[n].real, float(k0) - 4*float(v)**2*(x+y)**2/(x*x-y*y)/w[n].real

# case A integrals from the site basis of an extended Hubbard dimer
U, V = F('0.3'), F('0.4')
site = {i: F(0) for i in IDX}
site[0, 0, 0, 0] = site[1, 1, 1, 1] = U
site[0, 0, 1, 1] = site[1, 1, 0, 0] = V
gu = [[1/mp.sqrt(2), 1/mp.sqrt(2)], [1/mp.sqrt(2), -1/mp.sqrt(2)]]
ge, un = gu
MA = model(two(site, ge, ge, ge, ge), two(site, ge, ge, un, un), two(site, ge, un, ge, un))
for p, q, r, s in IDX:
    assert abs(two(site, gu[p], gu[q], gu[r], gu[s]) - MA['g'][p, q, r, s]) < 1e-50
hs = [[v*F('0.3'), -F('0.07')], [-F('0.07'), -v*F('0.3')]]
close(one(hs, un, un) - one(hs, ge, ge), F('0.14'), 1e-50); close(one(hs, ge, un), v*F('0.3'), 1e-50)
MB = model(F('0.6'), F('0.4'), F('0.05'))
print(f"v = {float(v)} Eh/bohr, k0 = {float(k0)} Eh/bohr^2, mass = {mass_u} u = {mu:.1f} m_e")
print(f"bare wavenumber = {cm(k0)} cm^-1; 4v^2 = {float(4*v*v):.4f} Eh^2/bohr^2")
print(f"case A: U = {float(U)} Eh, V = {float(V)} Eh, D = 2t")
for n, M in (("A", MA), ("B", MB)):
    print(f"case {n}: J={float(M['J']):.2f} Jp={float(M['Jp']):.2f} K={float(M['K']):.2f} W={float(M['W']):.2f} Eh")

rows = []
for M in (MA, MB):
    J, Jp, K, W = M['J'], M['Jp'], M['K'], M['W']
    for kk, D, Q in ((F('0.37'), F('0.13'), F('0.2')), (F('-1.1'), F('0.04'), F('-0.7'))):
        x = 2*kk
        close(e_det(M, D, Q, occ(kk), occ(kk)),
              J + D*(1-mp.cos(x)) - W/2*mp.sin(x)**2 + 2*v*Q*mp.sin(x) + k0*Q*Q/2, 1e-50)
    for ds in ('0.2', '0.15', '0.12', '0.11', '0.105', '0.101', '0.099', '0.095', '0.09', '0.05'):
        D = F(ds); lam = D - W; r = mp.sqrt(D*D + K*K); De = D - J + 2*Jp - K
        ks, km, kf, kb = k_rhf(M, D), k_mp2c(M, D), k_fci(M, D), None
        close(ks, k0 - 4*v*v/lam, 1e-10)
        close(km, 2*v*v*K*(K*D - 2*W*De)/(De*lam)**2, 1e-10)
        close(kf, k0 - 4*v*v*(r-K)/(r*(r-K-W)), 1e-10)
        e0, es, et = fci(M, D, F(0)); close(es - e0, r - K - W, 1e-40)
        h = F('1e-7'); e = lambda Q: e_rhf(M, D, Q, 0)
        close((e(2*h) - 4*e(h) + 6*e(F(0)) - 4*e(-h) + e(-2*h))/h**4, 48*D*v**4/lam**4, 1e-6)
        # Hessians and couplings for singlet, triplet and imaginary rotations
        cx = lambda y: [mp.cos(y), mp.mpc(0, 1)*mp.sin(y)]
        for fn, hess, coup in ((lambda y, Q: e_det(M, D, Q, occ(y), occ(y)), lam, 4*v),
                               (lambda y, Q: e_det(M, D, Q, occ(y), occ(-y)), lam - 4*K, 0),
                               (lambda y, Q: e_det(M, D, Q, cx(y), cx(y)), lam - 2*K, 0)):
            assert abs(d2(lambda y: fn(y, F(0)))/4 - hess) < 1e-15
            assert abs(mixed(fn) - coup) < 1e-15
        assert abs(d2(lambda d: e_rhf(M, D + d, F(0), 0))) < 1e-30
        if D < W:
            kb0 = solve(M, D, F(0), '0.4'); close(mp.cos(2*kb0), D/W, 1e-40)
            kb = k_rhf(M, D, kb0); close(kb, k0 - 4*v*v*D*D/(W*(W*W - D*D)), 1e-10)
            h = F('1e-10')
            close((e_rhf(M, D, h, kb0) - e_rhf(M, D, -h, kb0))/(2*h), 2*v*mp.sin(2*kb0), 1e-10)
            close(d2(lambda d: e_rhf(M, D + d, F(0), kb0)), -1/W, 1e-10)
        if M is MA: rows.append((D, lam, ks, kb, ks + km, kf, es - e0))
print("case A: D, lam, FCI gap (Eh) | k sym RHF, broken RHF, MP2, FCI (Eh/bohr^2)")
for D, lam, ks, kb, km, kf, G in rows:
    b = "   -   " if kb is None else f"{float(kb):7.3f}"
    print(f"{float(D):.3f} {float(lam):+.3f} {float(G):.4f} | {float(ks):7.3f} {b} {float(km):8.3f} {float(kf):7.3f}")
print("case A: D (Eh) | wavenumber sym RHF, MP2, FCI (cm^-1)")
for D, lam, ks, kb, km, kf, G in rows:
    print(f"{float(D):.3f} | {cm(ks):>6} {cm(km):>6} {cm(kf):>6}")

W, K = MA['W'], MA['K']
for D in np.linspace(0.005, 0.5, 34):  # no crossing in case A
    e0, es, et = fci(MA, F(D), F(0)); assert es > e0 and et > e0
z_hf = brentq(lambda D: float(k_rhf(MA, F(D))), 0.11, 0.2, xtol=1e-12)
z_ex = brentq(lambda D: float(k_fci(MA, F(D))), 0.03, 0.1, xtol=1e-12)
close(z_hf, W + 4*v*v/k0, 1e-9); assert z_ex < W < z_hf
print(f"A: k = 0 at D = {z_hf:.4f} Eh (RHF), {z_ex:.4f} Eh (FCI)")
kfW = k_fci(MA, W); e0, es, et = fci(MA, W, F(0))
print(f"A, D=W: FCI gap {float(es-e0):.4f} Eh, k {float(kfW):.4f} Eh/bohr^2, {cm(kfW)} cm^-1")
print(f"A, D=W: triplet Hessian {float(-4*K):.2f} Eh, complex Hessian {float(-2*K):.2f} Eh")
el = lambda Q: e_rhf(MA, W, Q, -mp.sign(Q)*F('0.3')) - MA['J'] - k0*Q*Q/2
law = lambda Q: -F(3)/2*mp.cbrt(4/W)*abs(v*Q)**(F(4)/3)
close(el(F('1e-6')), law(F('1e-6')), 1e-3); close(el(F('1e-9')), law(F('1e-9')), 1e-5)
expo = mp.log(el(F('1e-6'))/el(F('1e-9')))/mp.log(1000); close(expo, F(4)/3, 1e-4)
print(f"A, D=W: exponent of E(Q) = {float(expo):.4f}")
for h in (F('0.01'), F('0.001')):
    print(f"A, D=W, step {float(h)} bohr: k_FD {float(k0+(el(h)+el(-h))/h**2):.3f}, law {float(k0+2*law(h)/h**2):.3f} Eh/bohr^2")
D = F('0.105')
print(f"A, D=0.105: Q* = {float((D-W)**1.5/(v*mp.sqrt(2*W))):.4f} bohr, d4E/dQ4 = {float(48*D*v**4/(D-W)**4):.4g} Eh/bohr^4")
w, kt = k_tdhf(MA, D); close(kt, k_rhf(MA, D), 1e-9); close(w*w, (D-W)*(D-W-2*K), 1e-9)
print(f"A, D=0.105: TDHF omega = {w:.4f} Eh")
D = F('0.09'); kb0 = solve(MA, D, F(0), '0.4')
print(f"A, D=0.09 broken: x0 = {float(2*kb0):.4f} rad, |dE/dQ| = {float(2*v*mp.sin(2*kb0)):.4f} Eh/bohr")
print(f"A, D=0.09 broken: d2E/dD2 = {float(d2(lambda d: e_rhf(MA, D+d, F(0), kb0))):.3f} 1/Eh")
gA = np.array([float(MA['g'][i]) for i in IDX]).reshape(2, 2, 2, 2)
kg = (np.arange(20000) + 0.37)*np.pi/20000
ci, ca = np.array([np.cos(kg), np.sin(kg)]), np.array([-np.sin(kg), np.cos(kg)])
g2 = np.einsum('pqrs,pn,qn,rn,sn->n', gA, ci, ca, ci, ci)
def nstat(Q):
    f = np.einsum('pq,pn,qn->n', np.array([[0, float(v)*Q], [float(v)*Q, float(D)]]), ci, ca) + g2
    return int(np.sum(f*np.roll(f, 1) < 0))
lo, hi = 1e-4, 0.2
assert nstat(lo) == 4 and nstat(hi) == 2
for _ in range(35):
    mid = (lo + hi)/2
    lo, hi = (mid, hi) if nstat(mid) == 4 else (lo, mid)
close(lo, (W**(F(2)/3) - D**(F(2)/3))**1.5/(2*v), 1e-4)
print(f"A, D=0.09: saddle solution ends at |Q| = {lo:.5f} bohr")
for n, M, sg in (("A", MA, 1), ("B", MB, -1)):
    d = F('1e-4'); rp, rm = k_mp2c(M, M['W']+d)*d*d, k_mp2c(M, M['W']-d)*d*d
    assert sg*rp > 0 and sg*rm > 0; close(rp, rm, 1e-2)
    print(f"{n}: eps gap at D=W {float(eps_gap(M, M['W'], F(0), F(0))):.2f} Eh, MP2 lam^2*k {float((rp+rm)/2):.3e} Eh^3/bohr^2")
W, K = MB['W'], MB['K']
Dx = brentq(lambda D: float(fci(MB, F(D), F(0))[1] - fci(MB, F(D), F(0))[0]), 0.05, 0.4, xtol=1e-13)
close(Dx, mp.sqrt(W*(W + 2*K)), 1e-10)
print(f"B: RHF pole {float(W):.3f}, FCI crossing {Dx:.4f}, complex {float(W+2*K):.3f}, triplet {float(W+4*K):.3f} Eh")
e0, es, et = fci(MB, W, F(0))
print(f"B, D=W: odd singlet {float(es-e0):+.4f}, triplet {float(et-e0):+.4f} Eh; k even state {float(k_fci(MB, W)):.4f} Eh/bohr^2")
D = W + 2*K + F('1e-4'); w, kt = k_tdhf(MB, D); close(kt, k_rhf(MB, D), 1e-8)
print(f"B, D={float(D):.4f}: TDHF omega {w:.5f} Eh, k RHF {kt:.4f} Eh/bohr^2")

# four orbitals, four electrons, random parity-adapted integrals with Q-dependent parts
rng = np.random.default_rng(1)
par = np.array([-1, 1, -1, 1]); P2 = np.outer(par, par); P4 = np.einsum('pq,rs->pqrs', P2, P2)
def rand4(a):
    T = rng.uniform(-a, a, (4,)*4)
    T = T + T.transpose(1, 0, 2, 3); T = T + T.transpose(0, 1, 3, 2)
    return (T + T.transpose(2, 3, 0, 1))/8
def rand2(a):
    T = rng.uniform(-a, a, (4, 4)); return (T + T.T)/2
g0 = rand4(0.01)*(P4 > 0) + 0.35*np.einsum('pq,rs->pqrs', np.eye(4), np.eye(4))
for i in [(1, 2, 1, 2), (1, 2, 2, 1), (2, 1, 1, 2), (2, 1, 2, 1)]: g0[i] -= 0.05
hr = rand2(0.01)*(P2 > 0)
h_odd, g_odd = rand2(0.01)*(P2 < 0), rand4(0.005)*(P4 < 0)
h_odd[1, 2] = h_odd[2, 1] = 0.05
h_ev, g_ev = rand2(0.05)*(P2 > 0), rand4(0.005)*(P4 > 0)
h_ev[0, 2] = h_ev[2, 0] = 0.05; h_ev[1, 3] = h_ev[3, 1] = 0.04
o, a, I2 = slice(0, 2), slice(2, 4), np.eye(2)
def mo(h, g, C):
    hm = C.T @ h @ C
    gm = np.einsum('pqrs,pi,qj,rk,sl->ijkl', g, C, C, C, C, optimize=True)
    Fk = hm + 2*np.einsum('pqjj->pq', gm[:, :, o, o]) - np.einsum('pjjq->pq', gm[:, o, o, :])
    H = (np.einsum('ij,ab->iajb', I2, Fk[a, a]) - np.einsum('ij,ab->iajb', Fk[o, o], I2)
         + 4*gm[o, a, o, a] - gm[o, a, o, a].transpose(0, 3, 2, 1) - gm[o, o, a, a].transpose(0, 2, 1, 3))
    return np.trace(hm[o, o] + Fk[o, o]), Fk[o, a].ravel(), H.reshape(4, 4)
def scf(h, g, C, keep=np.arange(4)):
    for _ in range(15):
        E, gr, H = mo(h, g, C)
        kap = np.zeros(4); kap[keep] = -np.linalg.solve(H[np.ix_(keep, keep)], gr[keep])
        X = np.zeros((4, 4)); X[a, o] = kap.reshape(2, 2).T; X[o, a] = -kap.reshape(2, 2)
        C = C @ expm(X)
    E, gr, H = mo(h, g, C); assert np.abs(gr).max() < 1e-12
    return E, C, H
even = np.where(P2[o, a].ravel() > 0)[0]
h0 = lambda y: hr + np.diag([-1.0, 0.0, y, 1.0])
low = lambda y: np.linalg.eigvalsh(scf(h0(y), g0, np.eye(4), even)[2])[0]
k_even = []
for lam in (0.005, -0.005):
    y = brentq(lambda t: low(t) - lam, -0.3, 0.6, xtol=1e-13)
    E0, C, H = scf(h0(y), g0, np.eye(4), even)
    u = np.linalg.eigh(H)[1][:, 0]; out = []
    for h1, g1, st in ((h_odd, g_odd, 4e-4), (h_ev, g_ev, 5e-3)):
        fd = lambda s: (scf(h0(y)+s*h1, g0+s*g1, C)[0] + scf(h0(y)-s*h1, g0-s*g1, C)[0] - 2*E0)/s**2
        kfd = (4*fd(st/2) - fd(st))/3
        gv = mo(h1, g1, C)[1]
        close(kfd, -4*gv @ np.linalg.solve(H, gv), 1e-5)
        out.append((kfd, gv @ u))
    close(out[0][0]*lam, -4*out[0][1]**2, 2e-2)  # other modes add a finite background
    assert abs(out[1][1]) < 1e-10
    k_even.append(out[1][0])
    print(f"4-orbital, lam {lam:+.3f} Eh: k odd {out[0][0]:.4f}, pole term {-4*out[0][1]**2/lam:.4f}, k even {out[1][0]:.5f} Eh/bohr^2")
close(k_even[0], k_even[1], 5e-2)
print("verified")
```

Output:

```
v = 0.05 Eh/bohr, k0 = 0.4 Eh/bohr^2, mass = 10 u = 18228.9 m_e
bare wavenumber = 1028 cm^-1; 4v^2 = 0.0100 Eh^2/bohr^2
case A: U = 0.3 Eh, V = 0.4 Eh, D = 2t
case A: J=0.35 Jp=0.35 K=-0.05 W=0.10 Eh
case B: J=0.60 Jp=0.40 K=0.05 W=0.10 Eh
case A: D, lam, FCI gap (Eh) | k sym RHF, broken RHF, MP2, FCI (Eh/bohr^2)
0.200 +0.100 0.1562 |   0.300    -       0.309   0.320
0.150 +0.050 0.1081 |   0.200    -       0.239   0.278
0.120 +0.020 0.0800 |  -0.100    -       0.154   0.227
0.110 +0.010 0.0708 |  -0.600    -       0.433   0.200
0.105 +0.005 0.0663 |  -1.600    -       2.566   0.184
0.101 +0.001 0.0627 |  -9.600    -      95.230   0.170
0.099 -0.001 0.0609 |  10.400  -4.525  115.570   0.162
0.095 -0.005 0.0574 |   2.400  -0.526    6.634   0.144
0.090 -0.010 0.0530 |   1.400  -0.026    2.467   0.119
0.050 -0.050 0.0207 |   0.600   0.367    0.646  -0.424
case A: D (Eh) | wavenumber sym RHF, MP2, FCI (cm^-1)
0.200 |    890    904    920
0.150 |    727    794    857
0.120 |   514i    638    774
0.110 |  1259i   1070    728
0.105 |  2056i   2604    698
0.101 |  5037i  15863    670
0.099 |   5242  17475    654
0.095 |   2518   4187    618
0.090 |   1923   2553    562
0.050 |   1259   1306  1059i
A: k = 0 at D = 0.1250 Eh (RHF), 0.0737 Eh (FCI)
A, D=W: FCI gap 0.0618 Eh, k 0.1658 Eh/bohr^2, 662 cm^-1
A, D=W: triplet Hessian 0.20 Eh, complex Hessian 0.10 Eh
A, D=W: exponent of E(Q) = 1.3333
A, D=W, step 0.01 bohr: k_FD -3.622, law -3.672 Eh/bohr^2
A, D=W, step 0.001 bohr: k_FD -18.449, law -18.499 Eh/bohr^2
A, D=0.105: Q* = 0.0158 bohr, d4E/dQ4 = 5.04e+04 Eh/bohr^4
A, D=0.105: TDHF omega = 0.0229 Eh
A, D=0.09 broken: x0 = 0.4510 rad, |dE/dQ| = 0.0436 Eh/bohr
A, D=0.09 broken: d2E/dD2 = -10.000 1/Eh
A, D=0.09: saddle solution ends at |Q| = 0.01767 bohr
A: eps gap at D=W 0.50 Eh, MP2 lam^2*k 1.050e-04 Eh^3/bohr^2
B: eps gap at D=W 0.25 Eh, MP2 lam^2*k -1.800e-04 Eh^3/bohr^2
B: RHF pole 0.100, FCI crossing 0.1414, complex 0.200, triplet 0.300 Eh
B, D=W: odd singlet -0.0382, triplet -0.1382 Eh; k even state 0.5447 Eh/bohr^2
B, D=0.2001: TDHF omega 0.00316 Eh, k RHF 0.3001 Eh/bohr^2
4-orbital, lam +0.005 Eh: k odd -1.9445, pole term -1.9444, k even -0.01392 Eh/bohr^2
4-orbital, lam -0.005 Eh: k odd 1.9443, pole term 1.9444, k even -0.01400 Eh/bohr^2
verified
```
